## Premises and the stationary condition

A resin is heated at constant rate $b>0$ from $T_0$, so $T=T_0+bt$ with uniform temperature. Its conversion is $a$, with $a=0$ at the start, and its viscosity before the gel conversion $a_g<1$ is

$$\eta=\eta_0\,e^{E/RT}\left(\frac{a_g}{a_g-a}\right)^n ,\qquad E,n>0 .$$

Differentiating $\ln\eta$ along the ramp gives

$$\frac{d\ln\eta}{dt}=\frac{n}{a_g-a}\frac{da}{dt}-\frac{Eb}{RT^2}.$$

An interior minimum therefore requires

$$\boxed{\frac{n}{a_g-a}\frac{da}{dt}=\frac{Eb}{RT^2}}$$

At this point the thermal thinning rate equals the thickening rate due to cure. To find where the point lies, the cure is taken as first order with an Arrhenius rate:

$$\frac{da}{dt}=k(T)(1-a),\qquad k=A\,e^{-E_a/RT},\qquad E_a>0 .$$

The ramp is assumed to last until the minimum has been passed.

## Dimensional analysis

The position of the minimum depends on $A$, $b$, $E_a/R$, $E/R$, $T_0$, $n$ and $a_g$. The first five contain two dimensions, time and temperature, and so form three groups. With $x=E_a/RT$, these are

$$\beta=\frac{Rb}{AE_a},\qquad r=\frac{E}{E_a},\qquad x_0=\frac{E_a}{RT_0}.$$

Define the cure integral $\Theta=\int_0^t k\,dt'$ and the local ratio $\psi$:

$$a=1-e^{-\Theta},\qquad \psi=\frac{RT^2k}{E_ab}=\frac{e^{-x}}{\beta x^2}.$$

Here $\psi$ compares the time $RT^2/(E_ab)$, in which heating raises $\ln k$ by one at the local slope, with the cure time $1/k$. Writing $w=1-a_g$, one has $(1-a)/(a_g-a)=1/(1-we^{\Theta})$, and the condition becomes

$$\psi=s\,(1-we^{\Theta}),\qquad s=\frac{r}{n}=\frac{E}{nE_a}.$$

Thus $E$ and $n$ enter the position through $s$ alone. The four remaining groups are $s$, $\beta$, $x_0$ and $a_g$. The value $\eta_m/\eta_0$ at the minimum needs $r$ and $n$ separately.

## Existence and the slow-ramp limit

As $T$ rises, $\psi$ increases and $1-we^\Theta$ decreases to zero at the gel point, $\Theta_g=-\ln w$. There is thus at most one crossing, and there $d\ln\eta/dt$ changes from negative to positive. A crossing exists if $\psi<sa_g$ at the start, which means

$$b>b_c=\frac{nRT_0^2\,k(T_0)}{E\,a_g}.$$

For $b\le b_c$ the viscosity is lowest at the start of the ramp.

Just above the threshold, set $b=b_c(1+\epsilon)$ and $\tau=(T_m-T_0)/T_0$, where the subscript $m$ denotes the minimum. To first order, $\psi=sa_g[1-\epsilon+(x_0+2)\tau]$ and $\Theta=sa_gx_0\tau$. Substitution gives

$$\tau=\frac{\epsilon}{2+x_0(1+sw)}+O(\epsilon^2).$$

## The cold-start equation

Changing variable from $t$ to $x$ gives

$$\Theta=\frac{P(x)-P(x_0)}{\beta},\qquad P(x)=\int_x^\infty\frac{e^{-y}}{y^2}\,dy=\frac{e^{-x}}{x^2}\,q(x),$$

$$q(x)=\int_0^\infty\frac{e^{-z}\,dz}{(1+z/x)^2}.$$

Expanding the last integrand for large $x$ gives $q=1-2/x+6/x^2+\dots$. For small $x$, integration by parts gives $q=x[1+x(\ln x+\gamma)+\dots]$, with Euler's constant $\gamma$. The two leading forms, $1$ and $x$, meet at $x=1$.

The cold-start limit is $p=P(x_0)/\beta\to0$. Then $\Theta=\psi q$, and with $S=s\,q(x)$ the condition reads

$$\Theta=S(1-we^\Theta)\quad\Longrightarrow\quad \Theta=S-W\!\left(Sw\,e^{S}\right),$$

where $W$ is the principal Lambert function. To leading order at large $x$, $S=s$, so the conversion at the minimum does not depend on the heating rate.

Differentiating the condition gives the sensitivity

$$\lambda=\frac{d\ln\Theta}{d\ln S}=\frac{1}{1+Swe^\Theta}=\frac{1}{1+W(Swe^S)} .$$

A finite start replaces $\Theta$ on the left-hand side by $\Theta+p$. At fixed $S$ this changes the root by $-\lambda p$ to first order. The definition of $b_c$ gives $p=sa_gq(x_0)\,b_c/b$, so the start correction falls as $1/b$.

## Regimes of $s$ and $a_g$

For small $S$, iteration of the condition gives $\Theta=a_gS-a_gwS^2+\dots$. For large $S$, put $\Theta=\Theta_g-\delta$ and expand in $\delta$, which gives $\delta=\Theta_g/S+(\Theta_g^2/2-\Theta_g)/S^2+\dots$. For $a_g\to0$ the condition is expanded in $a_g$ at fixed $a/a_g$; for $a_g\to1$ it is expanded in $w$. The conversions follow from $a=1-e^{-\Theta}$.

| Regime | Conversion at the minimum, with first correction |
|---|---|
| $S\ll1$ | $a=a_g\left[S-(1-a_g/2)S^2\right]$ |
| $S\gg1$, $\Theta_g$ fixed | $a_g-a=\dfrac{w\Theta_g}{S}\left[1-\dfrac{1-\Theta_g}{S}\right]$ |
| $a_g\to0$, $S$ fixed | $\dfrac{a}{a_g}=\dfrac{S}{1+S}+\dfrac{a_gS^2}{2(1+S)^3}$ |
| $a_g\to1$, $S$ fixed | $a=1-e^{-S}-wS$ |

At fixed $E_a$ and $x$, small $S$ corresponds to a small $E$ or a large $n$, and the minimum then comes early in the cure. Large $S$ moves it towards the gel point.

The crossover can be defined by $a=a_g/2$. Inserting this conversion gives

$$S_h=-\frac{2-a_g}{a_g}\ln\!\left(1-\frac{a_g}{2}\right).$$

This decreases from $1$ at $a_g\to0$ to $\ln2$ at $a_g\to1$. In the last row of the table, the first correction to $\Theta$ is $-wSe^S$. It equals the leading term in size at $S=\Theta_g$.

## Regimes of the heating rate

**Small $\beta$, cold start.** Let $\Theta_*$ and $\lambda_*$ be the values at $S=s$. The leading equation $e^{-x}/x^2=\beta\Theta_*$ has the solution

$$x_*=2W\!\left(\frac{1}{2\sqrt{\beta\Theta_*}}\right).$$

The factor $q=1-2/x$ changes $\ln\Theta$ by $-2\lambda_*/x$. Inserting both changes into $P(x)=\beta\Theta$ gives

$$x_m=x_*-\frac{2(1-\lambda_*)}{x_*}+\dots,\qquad \Theta_m=\Theta_*\left(1-\frac{2\lambda_*}{x_*}\right)+\dots$$

Differentiating $\ln P(x)=\ln\beta+\ln\Theta$ then yields

$$\frac{d\ln T_m}{d\ln b}=\frac1{x_m}-\frac2{x_m^2}+O(x_m^{-3}).$$

**Large $\beta$, cold start.** Here $x_m$ is small and $\Theta$ tends to zero. With $X=(\beta sa_g)^{-1/2}$, expansion of the condition gives

$$x_m=X\left[1-\frac{1-sw}{2}X+\dots\right],\qquad T_m\to\sqrt{\frac{a_gEb}{nRA}} .$$

The activation energy of cure drops out of the leading term. The crossover between the two regimes is placed at $X=1$, or $\beta=1/(sa_g)$.

**Viscosity at the minimum.** Because $\partial\ln\eta/\partial T=0$ there, only the explicit dependence on $b$ at fixed $T$ contributes. With $\partial\Theta/\partial\ln b=-\Theta$,

$$\frac{d\ln\eta_m}{d\ln b}=-\frac{n\Theta_m}{1-we^{\Theta_m}}=-r\,\frac{\Theta_m}{\psi_m}.$$

For a cold start this is $-r\,q(x_m)$, so at large $x_m$ the scaling is locally $\eta_m\propto b^{-E/E_a}$, with the exponent reduced in size by the factor $1-2/x_m$ to first order. At $b\to b_c$ from above, $\Theta_m\to0$ and the exponent vanishes.

## Numbers for a non-conductive paste at 100 K/s

The model paste in thermocompression bonding has these assumed parameters: $T_0=$ 350 K, $E_a=$ 80 kJ/mol, $A=$ 10⁹ s⁻¹, $E=$ 40 kJ/mol, $n=$ 2, $a_g=$ 0.6 and $\eta_0=$ 10⁻⁴ Pa s. All results below belong to this model.

The groups are $s=$ 0.250, $r=$ 0.500, $x_0=$ 27.5 and $\beta=$ 1.04 × 10⁻¹¹. Since $S_h=$ 0.832, the paste lies on the early-minimum side of the crossover in $S$. The threshold rate is $b_c=$ 0.0977 K/s, so $b/b_c=$ 1020. The formal cold-start crossover to large $\beta$ lies at 6.41 × 10¹³ K/s.

The leading cold-start formulas give $T_m=$ 454.2 K and $a_m=$ 0.127. With the first correction in $1/x_*$, the conversion is 0.117. The full condition, including the finite start, gives $T_m=$ 454.4 K and $a_m=$ 0.118.

The minimum occurs 1.04 s after the start. The viscosity has then fallen from 93.2 Pa s to 6.13 Pa s. The local exponent of $\eta_m$ with respect to $b$ is −0.458.

Gelation follows at 497.1 K if the ramp continues, 0.427 s after the minimum. For a cold start at large $x$ this interval scales as

$$\Delta t\simeq\frac{RT_m^2}{E_ab}\ln\frac{\Theta_g}{\Theta_m},$$

because $P(x)$ changes as $e^{-x}$ to leading order. This estimate gives 0.427 s.

Solving the full condition at other rates, with all other parameters unchanged, gives:

| $b$ (K/s) | $T_m$ (K) | $a_m$ | $\eta_m$ (Pa s) |
|---:|---:|---:|---:|
| 1 | 379 | 0.108 | 48.9 |
| 10 | 413 | 0.117 | 17.6 |
| 100 | 454 | 0.118 | 6.13 |
| 1000 | 504 | 0.117 | 2.14 |

Across the table, faster heating raises the temperature of the minimum and lowers its viscosity.